# Conserved Transverse Momentum and Tunnelling Through a Heavy-Mass Barrier: test program

```python
# Result under test: for a barrier of mass mb between wells of mass mw < mb,
# conserved transverse momentum lowers the barrier seen by the longitudinal
# motion by (1 - mw/mb)*Ep, where Ep is the transverse energy in the well.
# A transmission that ignores Ep therefore understates the tunnelling current.
# Ez: longitudinal energy in the emitter; kz2, kt2: squared longitudinal and
# transverse wavevectors (1/nm^2); J: full current density; J0: current density
# with T(Ez, Ep=0); R = J/J0; u = Ez + (1 - mw/mb)*Ep; Ru: R when T depends on
# u only. Energies in eV, lengths in nm, masses in m_e.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

HB2 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/(2 m_e), eV nm^2
HBAR = sc.hbar / sc.e                            # eV s
KB = sc.k / sc.e                                 # eV/K
MW, MB, V0 = 0.067, 0.092, 0.24                  # rough GaAs / Al0.3Ga0.7As
GAP_W, GAP_B, EPS_R = 1.42, 1.80, 12.9           # rough gaps and permittivity
DENSITY, BIAS, WIDTH = 1e-3, 0.05, 8.0           # nm^-3, V, nm
RATIO = MW / MB
PARABOLIC = (0.0, 0.0)
TWO_BAND = (1 / GAP_W, 1 / GAP_B)


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


def cusp_nodes(a, b, c, n=120):
    """Nodes on [a, b] for a function of sqrt(c - x) below c, smooth above c."""
    xs, ws = [], []
    if c > a:
        t, w = gauss(np.sqrt(max(c - b, 0.0)), np.sqrt(c - a), n)
        xs.append(c - t**2)
        ws.append(2 * t * w)
    if c < b:
        x, w = gauss(max(a, c), b, n)
        xs.append(x)
        ws.append(w)
    return np.concatenate(xs), np.concatenate(ws)


def well_energy(k2, alpha):
    g = HB2 * k2 / MW
    return 2 * g / (1 + np.sqrt(1 + 4 * alpha * g))


def transmission(kz2, kt2, height, d, bias, mb=MB, alphas=PARABOLIC, slices=24):
    """Staircase transfer matrix at total energy E with kt2 kept in each layer."""
    aw, ab = alphas
    E = well_energy(kz2 + kt2, aw)
    v_left = np.sqrt(kz2) / (MW * (1 + aw * E))
    Ed = E + bias
    kd2 = MW * Ed * (1 + aw * Ed) / HB2 - kt2
    v_right = np.sqrt(kd2) / (MW * (1 + aw * Ed))
    psi, phi = 1.0 + 0j, 1j * v_right
    h = d / slices
    for j in reversed(range(slices)):
        x = E - (height - bias * (j + 0.5) / slices)
        m = mb * (1 + ab * x)
        q2 = mb * x * (1 + ab * x) / HB2 - kt2
        q = np.sqrt(q2 + 0j)
        c, s = np.cos(q * h).real, (np.sin(q * h) / q).real
        psi, phi = c * psi - m * s * phi, q2 * s / m * psi + c * phi
    A = 0.5 * (psi + phi / (1j * v_left))
    return v_right / (v_left * np.abs(A)**2)


def window(E, mu, kT, bias):
    return expit((mu - E) / kT) - expit((mu - E - bias) / kT)


def log_supply(E, mu, kT, bias):
    """Integral of the occupation window from E upwards."""
    return kT * (np.logaddexp(0, (mu - E) / kT) - np.logaddexp(0, (mu - E - bias) / kT))


def chemical_potential(kT, alpha=0.0):
    k, w = gauss(0, np.sqrt(MW * (0.3 + 30 * kT) / HB2), 300)
    E = well_energy(k**2, alpha)
    return brentq(lambda mu: np.sum(w * k**2 * expit((mu - E) / kT)) / np.pi**2
                  - DENSITY, -0.5, 0.5)


def currents(d, kT, mu, bias=BIAS, mb=MB, alphas=PARABOLIC, nodes=140, slices=24):
    """Sum over emitter k-states; returns J, J0 (A/cm^2), share over the top."""
    kmax = np.sqrt(MW * (V0 + 25 * kT) / HB2)
    ktop = np.sqrt(MW * V0 / HB2)
    low, w_low = gauss(0, ktop, nodes // 2)
    high, w_high = gauss(ktop, kmax, nodes // 2)
    kz = np.concatenate([low, high])[:, None]
    wz = np.concatenate([w_low, w_high])[:, None]
    kt2, wt = gauss(0, kmax**2, nodes)
    E = well_energy(kz**2 + kt2, alphas[0])
    slope = HB2 / MW / (1 + 2 * alphas[0] * E)
    flux = (2 * sc.e / (2 * np.pi)**3 * np.pi * wz * wt * 2 * kz * slope / HBAR
            * window(E, mu, kT, bias) * 1e14)
    full = flux * transmission(kz**2, kt2, V0, d, bias, mb, alphas, slices)
    plain = flux * transmission(kz**2, 0.0, V0, d, bias, mb, alphas, slices)
    over = E - HB2 * kt2 / mb > V0
    return full.sum(), plain.sum(), full[over].sum() / full.sum()


def ode_transmission(Ez, Ep, d, bias):
    """Original equation: total energy, transverse energy hbar^2 k^2/2m(z)."""
    E, kt2 = Ez + Ep, MW * Ep / HB2
    vR = np.sqrt(MW * (E + bias) / HB2 - kt2) / MW
    vL = np.sqrt(MW * E / HB2 - kt2) / MW

    def rhs(z, y):
        potential = V0 - bias * z / d + HB2 * kt2 / MB
        return [MB * y[1], (potential - E) / HB2 * y[0]]
    y = solve_ivp(rhs, (d, 0), [1 + 0j, 1j * vR], rtol=1e-10, atol=1e-12).y[:, -1]
    return vR / vL / abs(0.5 * (y[0] + y[1] / (1j * vL)))**2


def flat_transmission(Ez, lowering, d):
    """Closed formula for a flat barrier of height V0 - lowering, below its top."""
    k = np.sqrt(MW * Ez / HB2)
    kappa = np.sqrt(MB * (V0 - lowering - Ez) / HB2)
    x = kappa * MW / (k * MB)
    return 1 / (1 + 0.25 * (x + 1 / x)**2 * np.sinh(kappa * d)**2)


# --- lowered barrier against the original equation
for Ez, Ep in [(0.02, 0.03), (0.05, 0.10), (0.15, 0.20), (0.30, 0.05)]:
    lowered = transmission(MW * Ez / HB2, 0.0, V0 - (1 - RATIO) * Ep, WIDTH, BIAS,
                           slices=200)
    assert abs(lowered / ode_transmission(Ez, Ep, WIDTH, BIAS) - 1) < 1e-4
closed = flat_transmission(0.05, (1 - RATIO) * 0.1, WIDTH)
assert abs(closed / ode_transmission(0.05, 0.1, WIDTH, 0.0) - 1) < 1e-6
Ep_scan = np.linspace(0, 0.3, 40)
T_scan = transmission(MW * 0.05 / HB2, MW * Ep_scan / HB2, V0, WIDTH, BIAS)
assert np.all(np.diff(T_scan) > 0)


# --- interface matching: same distance V0 - u to the barrier top, slower electron
def matching_gain(u, Ep=0.05):
    return (ode_transmission(u - (1 - RATIO) * Ep, Ep, WIDTH, 0.0)
            / ode_transmission(u, 0.0, WIDTH, 0.0))


crossover = RATIO * V0 / (1 + RATIO)
gains = [(u, matching_gain(u)) for u in (0.05, 0.22, 0.26)]
assert gains[0][1] < 1 < min(gains[1][1], gains[2][1])

# --- k-space current against energy-space integrals
kT300, kT77 = KB * 300, KB * 77
mu300, mu77 = chemical_potential(kT300), chemical_potential(kT77)
J, J0, share = currents(WIDTH, kT300, mu300)
top = V0 + 25 * kT300
kz, wk = gauss(0, np.sqrt(MW * top / HB2), 170)
Ez, wE = HB2 * kz**2 / MW, wk * 2 * HB2 * kz / MW
Ep, wp = gauss(0, top, 170)
prefactor = sc.e * MW * sc.m_e * sc.e**2 / (2 * np.pi**2 * sc.hbar**3) * 1e-4
T_low = transmission(kz[:, None]**2, 0.0, V0 - (1 - RATIO) * Ep, WIDTH, BIAS)
occupation = window(Ez[:, None] + Ep, mu300, kT300, BIAS)
J_energy = prefactor * np.sum(wE[:, None] * wp * T_low * occupation)
J0_energy = prefactor * np.sum(wE * transmission(kz**2, 0.0, V0, WIDTH, BIAS)
                               * log_supply(Ez, mu300, kT300, BIAS))
# tolerance 1e-4: two different meshes across the barrier top
assert abs(J_energy / J - 1) < 1e-4
assert abs(J0_energy / J0 - 1) < 1e-4

# --- change of variable and bounds for a transmission g(u)
decay = 2 * WIDTH * np.sqrt(MB / HB2)


def wkb(u):
    return np.exp(-decay * np.sqrt(np.maximum(V0 - u, 0)))


def direct(lowering):
    """Integral over independent Ez and Ep, barrier lowered by lowering*Ep."""
    total = 0.0
    for ep, w_ep in zip(*gauss(0, top, 120)):
        ez, w_ez = cusp_nodes(0.0, top, V0 - lowering * ep)
        total += w_ep * np.sum(w_ez * wkb(ez + lowering * ep)
                               * window(ez + ep, mu300, kT300, BIAS))
    return total


def reduced(lower_fraction):
    """Integral over total energy E and u from lower_fraction*E to E."""
    total = 0.0
    for E, w_E in zip(*cusp_nodes(0.0, top, V0)):
        u, w_u = cusp_nodes(lower_fraction * E, E, V0)
        total += w_E * window(E, mu300, kT300, BIAS) * np.sum(w_u * wkb(u))
    return total


def u_only(g, kT, mu):
    """R and J0 (A/cm^2) when the transmission is g(u), by one integral over u."""
    u, w_u = cusp_nodes(0.0, V0 + 25 * kT, V0, n=300)
    weight = w_u * g(u)
    plain = np.sum(weight * log_supply(u, mu, kT, BIAS))
    cut = np.sum(weight * log_supply(u / (1 - RATIO), mu, kT, BIAS))
    return (plain - cut) / RATIO / plain, prefactor * plain


wkb_full, wkb_plain = direct(1 - RATIO), direct(0.0)
assert abs(reduced(1 - RATIO) / RATIO / wkb_full - 1) < 1e-6
assert abs(reduced(0.0) / wkb_plain - 1) < 1e-6
R_wkb300 = wkb_full / wkb_plain
assert 1 < R_wkb300 < 1 / RATIO
assert abs(u_only(wkb, kT300, mu300)[0] / R_wkb300 - 1) < 1e-6

# --- zero temperature, small bias: all carriers at the Fermi energy
EF = HB2 * (3 * np.pi**2 * DENSITY)**(2 / 3) / MW
x, w = gauss(0, EF, 300)


def cold_ratio(d):
    return (np.sum(w * flat_transmission(EF - x, (1 - RATIO) * x, d))
            / np.sum(w * flat_transmission(EF - x, 0.0, d)))


a = WIDTH * np.sqrt(MB / HB2) / np.sqrt(V0 - EF)
R_exp = (1 - np.exp(-a * RATIO * EF)) / (RATIO * (1 - np.exp(-a * EF)))
R_cold_wkb = np.sum(w * wkb(EF - RATIO * x)) / np.sum(w * wkb(EF - x))
R_cold = cold_ratio(WIDTH)
assert abs(R_exp - R_cold_wkb) < 0.03      # linearised exponent, few per cent
assert 1 < R_cold < 1 / RATIO
R200, R400 = cold_ratio(200.0), cold_ratio(400.0)
gap200, gap400 = 1 / RATIO - R200, 1 / RATIO - R400
# gap closes as 1/width; the tolerance covers the next order in 1/width
assert gap400 > 0 and abs(gap200 / gap400 - 2) < 0.3

# --- classical emission over the top, sharp threshold
beta = 1 / kT300
corner = V0 / (1 - RATIO)


def emission(Ep):
    return beta * np.exp(-beta * (Ep + max(0.0, V0 - (1 - RATIO) * Ep) - V0))


R_step = quad(emission, 0, corner, epsabs=1e-12, limit=200)[0] \
    + quad(emission, corner, corner + 40 * kT300, epsabs=1e-12)[0]
R_step_formula = 1 / RATIO - (1 / RATIO - 1) * np.exp(-beta * RATIO * V0 / (1 - RATIO))
assert abs(R_step - R_step_formula) < 1e-8

# --- controls: equal masses give no error, a lighter barrier reverses its sign
Je, Je0, _ = currents(WIDTH, kT300, mu300, mb=MW)
Jl, Jl0, _ = currents(WIDTH, kT300, mu300, mb=0.045)
assert abs(Je / Je0 - 1) < 1e-8
assert Jl < Jl0

# --- table of the worked example
table = []
for temp, kT, mu in [(77, kT77, mu77), (300, kT300, mu300)]:
    for d in (4.0, 8.0, 16.0):
        j, j0, over = currents(d, kT, mu, nodes=180)
        Ru, j0_check = u_only(
            lambda u: transmission(MW * u / HB2, 0.0, V0, d, BIAS), kT, mu)
        case = (temp, d, j / j0, Ru, over, j0_check / j0)
        assert abs(j0_check / j0 - 1) < 2e-3, case
        assert j > j0, case
        if over < 0.01:                    # tunnelling well below the top
            assert j / j0 < 1 / RATIO, case
        table.append((temp, d, j, j0, Ru, over))
convergence = []
for temp, d, kT, mu in [(77, 8.0, kT77, mu77), (300, 8.0, kT300, mu300),
                        (300, 16.0, kT300, mu300)]:
    coarse = currents(d, kT, mu, nodes=180)
    fine = currents(d, kT, mu, nodes=240, slices=48)
    shift_J = fine[0] / coarse[0] - 1
    shift_R = fine[0] / fine[1] - coarse[0] / coarse[1]
    assert abs(shift_J) < 2e-3 and abs(shift_R) < 1e-3, (temp, d, shift_J, shift_R)
    convergence.append((temp, d, shift_J, shift_R, fine[2] - coarse[2]))


# --- neglected effects: two-band dispersion, contact depletion, bias
def barrier_kappa2(kz2, kt2):
    E = well_energy(kz2 + kt2, TWO_BAND[0])
    return kt2 - MB * (E - V0) * (1 + TWO_BAND[1] * (E - V0)) / HB2


def slope_ratio(E):
    return (MB * (1 + 2 * TWO_BAND[1] * (E - V0))) / (MW * (1 + 2 * TWO_BAND[0] * E))


kz2, kt2, step = 0.06, 0.03, 1e-4
E_test = well_energy(kz2 + kt2, TWO_BAND[0])
numeric = (barrier_kappa2(kz2, kt2 + step) - barrier_kappa2(kz2, kt2 - step)) / (2 * step)
assert abs(numeric - (1 - slope_ratio(E_test))) < 1e-6
two_band = []
for temp, kT, mu in [(77, kT77, mu77), (300, kT300, mu300)]:
    mu2 = chemical_potential(kT, TWO_BAND[0])
    Jn, Jn0, _ = currents(WIDTH, kT, mu2, alphas=TWO_BAND)
    Jp, Jp0, _ = currents(WIDTH, kT, mu)
    assert abs(Jn / Jn0 - 1) < abs(Jp / Jp0 - 1), (temp, Jn / Jn0, Jp / Jp0)
    two_band.append((temp, Jn, Jn0))
field = BIAS / (WIDTH * 1e-9)
depletion = EPS_R * sc.epsilon_0 * field / (sc.e * DENSITY * 1e27)

print(f"well mass {MW} m_e, barrier mass {MB} m_e, mass ratio mb/mw {1/RATIO:.4f}")
print(f"band offset {V0} eV, main width {WIDTH} nm, bias {BIAS} V")
print(f"doping {DENSITY*1e21:.1e} cm^-3, Fermi energy at 0 K {EF*1e3:.2f} meV")
print(f"kT: 77 K {kT77*1e3:.3f} meV, 300 K {kT300*1e3:.3f} meV")
print(f"chemical potential: 77 K {mu77*1e3:.2f} meV, 300 K {mu300*1e3:.2f} meV")
print(f"lowering per unit transverse energy 1-mw/mb = {1-RATIO:.4f}")
print("Ez = 50 meV, main width and bias, T from the original equation:")
for e in (0.0, 0.025, 0.05, 0.1):
    print(f"  Ep {e*1e3:5.1f} meV: lowering {(1-RATIO)*e*1e3:6.2f} meV,"
          f" T = {ode_transmission(0.05, e, WIDTH, BIAS):.4e}")
print(f"matching at fixed u, zero bias, 8 nm; crossover u = {crossover*1e3:.1f} meV:")
for u, gain in gains:
    print(f"  u {u*1e3:.0f} meV: T(Ep = 50 meV)/T(Ep = 0) = {gain:.4f}")
print("current table (J, J0 in A/cm^2; error = J0/J - 1; Ru: T depends on u only):")
for temp, d, j, j0, Ru, over in table:
    print(f"  {temp:3d} K {d:4.0f} nm: J {j:.4e} J0 {j0:.4e} R {j/j0:.4f} Ru {Ru:.4f}"
          f" error {100*(j0/j-1):.2f} % over top {100*over:.0f} %")
for temp, d, sJ, sR, sS in convergence:
    print(f"{temp} K, {d:.0f} nm, finer mesh: J shift {100*sJ:.5f} %,"
          f" R shift {sR:.2e}, over-top share shift {100*sS:.2f} points")
print(f"0 K small bias, 8 nm: a = {a:.2f} 1/eV, a*EF = {a*EF:.3f}")
print(f"  R exponential law {R_exp:.4f}, WKB {R_cold_wkb:.4f}, exact T {R_cold:.4f}")
print(f"  exact T, thick barrier: R(200 nm) {R200:.4f}, R(400 nm) {R400:.4f}")
print(f"300 K, 8 nm, WKB transmission: R {R_wkb300:.4f}")
print(f"300 K classical emission over the top: R {R_step:.4f}")
print(f"300 K controls, 8 nm: equal masses R {Je/Je0:.6f},"
      f" barrier mass 0.045 m_e R {Jl/Jl0:.4f}")
for b in (0.01, 0.1):
    jb, jb0, _ = currents(WIDTH, kT300, mu300, bias=b)
    print(f"300 K, 8 nm, bias {b} V: R {jb/jb0:.4f}")
print(f"two-band gaps: well {GAP_W} eV, barrier {GAP_B} eV")
print(f"two-band slope ratio Kb'/Kw': at E = 50 meV {slope_ratio(0.05):.4f},"
      f" at barrier edge {slope_ratio(V0):.4f}")
for temp, jn, jn0 in two_band:
    print(f"two-band {temp} K, 8 nm: J {jn:.4e} J0 {jn0:.4e} A/cm^2, R {jn/jn0:.4f},"
          f" error {100*(jn0/jn-1):.2f} %")
print(f"barrier field {field*1e-8:.4f} MV/cm, relative permittivity {EPS_R}")
print(f"drain contact only, full depletion (lower limits): width {depletion*1e9:.2f} nm,"
      f" extra voltage {field*depletion/2*1e3:.1f} mV")
print("no test failed")
```

Output:

```
well mass 0.067 m_e, barrier mass 0.092 m_e, mass ratio mb/mw 1.3731
band offset 0.24 eV, main width 8.0 nm, bias 0.05 V
doping 1.0e+18 cm^-3, Fermi energy at 0 K 54.42 meV
kT: 77 K 6.635 meV, 300 K 25.852 meV
chemical potential: 77 K 53.74 meV, 300 K 41.88 meV
lowering per unit transverse energy 1-mw/mb = 0.2717
Ez = 50 meV, main width and bias, T from the original equation:
  Ep   0.0 meV: lowering   0.00 meV, T = 1.4728e-04
  Ep  25.0 meV: lowering   6.79 meV, T = 1.8344e-04
  Ep  50.0 meV: lowering  13.59 meV, T = 2.2941e-04
  Ep 100.0 meV: lowering  27.17 meV, T = 3.6352e-04
matching at fixed u, zero bias, 8 nm; crossover u = 101.1 meV:
  u 50 meV: T(Ep = 50 meV)/T(Ep = 0) = 0.8459
  u 220 meV: T(Ep = 50 meV)/T(Ep = 0) = 1.0554
  u 260 meV: T(Ep = 50 meV)/T(Ep = 0) = 1.0486
current table (J, J0 in A/cm^2; error = J0/J - 1; Ru: T depends on u only):
   77 K    4 nm: J 1.7304e+04 J0 1.6034e+04 R 1.0792 Ru 1.2234 error -7.34 % over top 0 %
   77 K    8 nm: J 8.9429e+01 J0 7.8323e+01 R 1.1418 Ru 1.2668 error -12.42 % over top 0 %
   77 K   16 nm: J 2.8204e-03 J0 2.2639e-03 R 1.2458 Ru 1.3281 error -19.73 % over top 0 %
  300 K    4 nm: J 3.2488e+04 J0 2.7991e+04 R 1.1607 Ru 1.2543 error -13.84 % over top 1 %
  300 K    8 nm: J 8.2952e+02 J0 6.1307e+02 R 1.3531 Ru 1.3521 error -26.09 % over top 31 %
  300 K   16 nm: J 3.7715e+02 J0 2.7022e+02 R 1.3957 Ru 1.3731 error -28.35 % over top 52 %
77 K, 8 nm, finer mesh: J shift -0.00494 %, R shift -1.62e-06, over-top share shift -0.00 points
300 K, 8 nm, finer mesh: J shift -0.00384 %, R shift -2.45e-06, over-top share shift 0.02 points
300 K, 16 nm, finer mesh: J shift -0.00356 %, R shift -6.28e-06, over-top share shift 0.05 points
0 K small bias, 8 nm: a = 28.86 1/eV, a*EF = 1.571
  R exponential law 1.1813, WKB 1.1709, exact T 1.1398
  exact T, thick barrier: R(200 nm) 1.3668, R(400 nm) 1.3702
300 K, 8 nm, WKB transmission: R 1.3631
300 K classical emission over the top: R 1.3731
300 K controls, 8 nm: equal masses R 1.000000, barrier mass 0.045 m_e R 0.7374
300 K, 8 nm, bias 0.01 V: R 1.3533
300 K, 8 nm, bias 0.1 V: R 1.3554
two-band gaps: well 1.42 eV, barrier 1.8 eV
two-band slope ratio Kb'/Kw': at E = 50 meV 1.0120, at barrier edge 1.0262
two-band 77 K, 8 nm: J 1.2188e+02 J0 1.1959e+02 A/cm^2, R 1.0191, error -1.87 %
two-band 300 K, 8 nm: J 8.4690e+02 J0 8.0827e+02 A/cm^2, R 1.0478, error -4.56 %
barrier field 0.0625 MV/cm, relative permittivity 12.9
drain contact only, full depletion (lower limits): width 4.46 nm, extra voltage 13.9 mV
no test failed
```
